# Pairing of two dopants in a nanoscale volume and bulk mass action: verification in Python

```python
"""Pairing of exactly two identical dopants in a small volume V.
Result under test: p = kappa/(1+kappa), kappa = 2K/V, K = [A2]/[A]^2 (bulk).
Bulk mass action at concentration 2/V: x/(1-x)^2 = 2 kappa.
p: exact pairing probability; x: bulk paired fraction; M: dopant number;
m: number of pairs; n1: number of single dopants; z: nearest neighbours.
Energies in eV, lengths in nm, temperatures in K unless labelled otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

K_B = const.k / const.e


def exact_probability(kappa):
    return kappa / (1 + kappa)


def bulk_fraction(kappa):
    return 4 * kappa / (1 + 4 * kappa + np.sqrt(1 + 8 * kappa))


def canonical_means(M, kappa_box):
    """Mean m and mean n1(n1-1) for M dopants in a box with 2K/V = kappa_box."""
    m = np.arange(M // 2 + 1)
    log_w = m * np.log(kappa_box / 2) - gammaln(M - 2 * m + 1) - gammaln(m + 1)
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    n1 = M - 2 * m
    return np.sum(w * m), np.sum(w * n1 * (n1 - 1))


def matchings(labels):
    """Yield the number of pairs in every possible pairing of labelled dopants."""
    if not labels:
        yield 0
        return
    rest = labels[1:]
    yield from matchings(rest)
    for i in range(len(rest)):
        for count in matchings(rest[:i] + rest[i + 1:]):
            yield count + 1


def distance_histogram(sites, period=None):
    """Unordered site pairs by squared distance, in units of (a/4)^2."""
    hist = np.zeros(5000, dtype=np.int64)
    for start in range(0, len(sites), 500):
        r2 = 0
        for axis in range(3):
            d = np.abs(sites[start:start + 500, axis][:, None] - sites[:, axis])
            if period is not None:
                d = np.minimum(d, period - d)
            r2 = r2 + d * d
        hist += np.bincount(r2.ravel(), minlength=5000)
    hist[0] -= len(sites)
    return hist // 2


# ---------------- model parameters ----------------
a = const.physical_constants["lattice parameter of silicon"][0] * 1e9
cells = 10
z = 4
E_bind = 0.8
temps_C = [700, 900, 1050]
eps_r = 11.7          # rough static permittivity of silicon
D0, E_diff = 0.07, 3.4  # rough donor diffusivity: cm^2/s, eV
m_dos = 1.08          # rough electron density-of-states mass / m_e

side = cells * a
V = side**3
N = 8 * cells**3
site_density = N / V


def equilibrium_constant(T, E=E_bind):
    return (z / 2) * np.exp(E / (K_B * T)) / site_density


# ---------------- explicit lattice count ----------------
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])
grid = 4 * np.array(np.meshgrid(*[np.arange(cells)] * 3)).reshape(3, -1).T
sites = (grid[:, None, :] + basis).reshape(-1, 3).astype(np.int16)
periodic = distance_histogram(sites, 4 * cells)
free = distance_histogram(sites)
NN = 3  # squared nearest-neighbour distance in units of (a/4)^2
assert len(sites) == N and periodic.sum() == N * (N - 1) // 2
assert periodic[1:NN].sum() == 0 and free[1:NN].sum() == 0


def counted_odds(hist, T):
    return hist[NN] * np.exp(E_bind / (K_B * T)) / (hist.sum() - hist[NN])


results = {}
for tc in temps_C:
    T = tc + const.zero_Celsius
    K = equilibrium_constant(T)
    kappa = 2 * K / V
    p, x = exact_probability(kappa), bulk_fraction(kappa)
    odds = counted_odds(periodic, T)
    # excluded sites change the odds by about 5/N
    assert abs(odds / (1 + odds) - p) < 1e-3
    c1 = brentq(lambda c: c + 2 * K * c * c - 2 / V, 0, 2 / V, xtol=1e-15)
    assert abs((1 - c1 * V / 2) - x) < 1e-9
    results[tc] = (T, K, kappa, p, x)

# ------- bulk K and two-dopant odds in a one-dimensional lattice gas -------
boltz, fugacity, ring = 20.0, 1e-8, 2000
transfer = np.array([[1, fugacity**0.5], [fugacity**0.5, fugacity * boltz]])
val, vec = np.linalg.eigh(transfer)
lam, v0 = val[-1], vec[0, -1]
single = v0**2 * transfer[0, 1]**2 / lam**2
double = v0**2 * transfer[0, 1]**2 * transfer[1, 1] / lam**3
K_line = double / single**2
i, j = np.triu_indices(ring, 1)
adjacent = (j - i == 1) | (j - i == ring - 1)
odds_line = boltz * adjacent.sum() / (~adjacent).sum()
assert abs(odds_line / (2 * K_line / ring) - 1) < 4 / ring  # excluded sites

# ---------------- many dopants ----------------
for kap in (0.1, 1.0, 7.0):
    pairs = np.array(list(matchings(list(range(8)))))
    w = kap**pairs
    singles = 8 - 2 * pairs
    mean_m = np.sum(w * pairs) / w.sum()
    mean_nn = np.sum(w * singles * (singles - 1)) / w.sum()
    got = canonical_means(8, kap)
    assert np.allclose(got, (mean_m, mean_nn), rtol=1e-10)
    assert abs(mean_m - kap / 2 * mean_nn) < 1e-10


def fraction_at_same_density(M, kappa):
    return 2 * canonical_means(M, 2 * kappa / M)[0] / M


k900 = results[900][2]
err1 = fraction_at_same_density(1000, k900) - bulk_fraction(k900)
err2 = fraction_at_same_density(2000, k900) - bulk_fraction(k900)
assert abs(err2) < 1e-3 and 1.9 < err1 / err2 < 2.1

# ---------------- comparison of the two laws ----------------
for kap in np.logspace(-3, 3, 25):
    s = np.sqrt(1 + 8 * kap)
    root = brentq(lambda y: y - 2 * kap * (1 - y)**2, 0, 1, xtol=1e-14)
    gap = 2 * (s - 1) * (s - 3) / ((s + 1) * (s * s + 7))
    assert abs(exact_probability(kap) - root - gap) < 1e-10
assert abs(bulk_fraction(1.0) - exact_probability(1.0)) < 1e-14
assert abs(bulk_fraction(1e-6) / exact_probability(1e-6) - 2) < 1e-4
big = 1e8
unpaired_ratio = (1 - bulk_fraction(big)) / (1 - exact_probability(big))
assert abs(unpaired_ratio / np.sqrt(big / 2) - 1) < 1e-3


def difference(log_kappa):
    kap = np.exp(log_kappa)
    return exact_probability(kap) - bulk_fraction(kap)


low = minimize_scalar(difference, bounds=(-7, 0), method="bounded")
high = minimize_scalar(lambda u: -difference(u), bounds=(0, 8), method="bounded")
T_cross = brentq(lambda T: 2 * equilibrium_constant(T) / V - 1, 500, 2500)
assert abs(K_B * T_cross - E_bind / np.log(N / z)) < 1e-9

# ---------------- neglected effects at 900 C ----------------
T, K, kappa, p, x = results[900]
kT = K_B * T
density = 2 / V * 1e21
debye = np.sqrt(eps_r * const.epsilon_0 * const.k * T
                / (const.e**2 * density * 1e6)) * 1e9
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9  # eV nm
shell = np.arange(NN + 1, len(free))
r = np.sqrt(shell) * a / 4
count = free[shell]
bare_factor = count.sum() / np.sum(count * np.exp(-coulomb / r / kT))
screened = coulomb / r * np.exp(-r / debye)
screen_factor = count.sum() / np.sum(count * np.exp(-screened / kT))
assert 1 < screen_factor < bare_factor
surface_factor = counted_odds(free, T) / counted_odds(periodic, T)
N_c = 2 * (m_dos * const.m_e * const.k * T
           / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
numbers = np.arange(0, 41)
poisson = np.exp(numbers * np.log(2) - 2 - gammaln(numbers + 1))
scatter = sum(w * canonical_means(int(M), kappa)[0]
              for M, w in zip(numbers, poisson))  # 2<m> / mean number 2
r_nn = np.sqrt(3) * a / 4

# ---------------- output ----------------
print(f"lattice parameter = {a:.4f} nm; cube side = {side:.3f} nm")
print(f"volume V = {V:.2f} nm^3; sites N = {N}; V/2 = {V/2:.2f} nm^3")
print(f"site density = {site_density:.2f} nm^-3")
print(f"total dopant concentration = {density:.3e} cm^-3")
print(f"binding free energy = {E_bind:.2f} eV; neighbours z = {z}")
for tc in temps_C:
    Tt, Kt, kt, pt, xt = results[tc]
    print(f"{tc} C: T = {Tt:.2f} K; kT = {K_B*Tt:.5f} eV; "
          f"exp(E/kT) = {np.exp(E_bind/(K_B*Tt)):.1f}")
    print(f"  K = {Kt:.2f} nm^3 = {Kt*1e-21:.3e} cm^3; kappa = {kt:.4f}")
    print(f"  exact p = {pt:.4f}; bulk x = {xt:.4f}; p - x = {pt-xt:+.4f}")
    print(f"  mean active donors: exact {2*(1-pt):.4f}, bulk {2*(1-xt):.4f}")
    o = counted_odds(periodic, Tt)
    print(f"  p from explicit periodic lattice count = {o/(1+o):.4f}")
    D = D0 * np.exp(-E_diff / (K_B * Tt))
    meet = V / (4 * np.pi * 2 * D * 1e14 * r_nn)
    print(f"  rough D = {D:.1e} cm^2/s; meeting time = {meet:.1e} s; "
          f"relaxation = {meet*pt:.1e} s")
print(f"crossover: T = {T_cross:.1f} K = {T_cross-const.zero_Celsius:.1f} C")
print(f"largest bulk excess: x-p = {-low.fun:.4f} at kappa = {np.exp(low.x):.3f}")
print(f"largest bulk deficit: p-x = {-high.fun:.4f} at kappa = {np.exp(high.x):.2f}")
print("paired fraction for M dopants at the same concentration:")
for M in (2, 3, 4, 10, 100, 1000):
    f7 = fraction_at_same_density(M, results[700][2])
    f9 = fraction_at_same_density(M, k900)
    print(f"  M = {M}: 700 C {f7:.4f}; 900 C {f9:.4f}")
print("neglected effects at 900 C (factors multiply the pairing odds):")
print(f"  excluded sites: factor {counted_odds(periodic, T)/kappa:.5f}")
print(f"  nearest-neighbour bonds: periodic {periodic[NN]}, free cube {free[NN]}")
print(f"  missing surface bonds: factor {surface_factor:.4f}")
print(f"  relative permittivity = {eps_r}; Debye length = {debye:.2f} nm")
print(f"  donor repulsion: bare factor {bare_factor:.3f}, "
      f"screened factor {screen_factor:.3f}")
for name, factor in (("bare", bare_factor), ("screened", screen_factor)):
    print(f"  p with {name} repulsion = {exact_probability(kappa*factor):.4f}")
for E in (E_bind - 0.1, E_bind + 0.1):
    ke = 2 * equilibrium_constant(T, E) / V
    print(f"  binding {E:.1f} eV: kappa = {ke:.3f}; p = {exact_probability(ke):.4f}")
print(f"  10 meV Fermi shift, two electrons: factor {np.exp(0.02/kT):.3f}")
print(f"  donor concentration / N_c = {density/N_c:.3f}; N_c = {N_c:.2e} cm^-3")
print(f"  Poisson boxes, mean 2: P(exactly 2) = {poisson[2]:.4f}; "
      f"paired fraction = {scatter:.4f}")
print(f"  rough diffusivity inputs: D0 = {D0} cm^2/s, energy = {E_diff} eV")
print("every check passed")
```

Printed output:

```
lattice parameter = 0.5431 nm; cube side = 5.431 nm
volume V = 160.19 nm^3; sites N = 8000; V/2 = 80.10 nm^3
site density = 49.94 nm^-3
total dopant concentration = 1.248e+19 cm^-3
binding free energy = 0.80 eV; neighbours z = 4
700 C: T = 973.15 K; kT = 0.08386 eV; exp(E/kT) = 13901.6
  K = 556.73 nm^3 = 5.567e-19 cm^3; kappa = 6.9508
  exact p = 0.8742; bulk x = 0.7654; p - x = +0.1089
  mean active donors: exact 0.2515, bulk 0.4693
  p from explicit periodic lattice count = 0.8743
  rough D = 1.7e-19 cm^2/s; meeting time = 1.6e+06 s; relaxation = 1.4e+06 s
900 C: T = 1173.15 K; kT = 0.10109 eV; exp(E/kT) = 2733.7
  K = 109.48 nm^3 = 1.095e-19 cm^3; kappa = 1.3668
  exact p = 0.5775; bulk x = 0.5510; p - x = +0.0265
  mean active donors: exact 0.8450, bulk 0.8979
  p from explicit periodic lattice count = 0.5776
  rough D = 1.7e-16 cm^2/s; meeting time = 1.6e+03 s; relaxation = 9.0e+02 s
1050 C: T = 1323.15 K; kT = 0.11402 eV; exp(E/kT) = 1114.7
  K = 44.64 nm^3 = 4.464e-20 cm^3; kappa = 0.5573
  exact p = 0.3579; bulk x = 0.4005; p - x = -0.0427
  mean active donors: exact 1.2843, bulk 1.1989
  p from explicit periodic lattice count = 0.3580
  rough D = 7.8e-15 cm^2/s; meeting time = 3.5e+01 s; relaxation = 1.2e+01 s
crossover: T = 1221.4 K = 948.2 C
largest bulk excess: x-p = 0.0682 at kappa = 0.227
largest bulk deficit: p-x = 0.1096 at kappa = 8.43
paired fraction for M dopants at the same concentration:
  M = 2: 700 C 0.8742; 900 C 0.5775
  M = 3: 700 C 0.6219; 900 C 0.4881
  M = 4: 700 C 0.8033; 900 C 0.5309
  M = 10: 700 C 0.7617; 900 C 0.5405
  M = 100: 700 C 0.7648; 900 C 0.5500
  M = 1000: 700 C 0.7653; 900 C 0.5509
neglected effects at 900 C (factors multiply the pairing odds):
  excluded sites: factor 1.00063
  nearest-neighbour bonds: periodic 16000, free cube 14830
  missing surface bonds: factor 0.9268
  relative permittivity = 11.7; Debye length = 2.29 nm
  donor repulsion: bare factor 1.478, screened factor 1.130
  p with bare repulsion = 0.6688
  p with screened repulsion = 0.6069
  binding 0.7 eV: kappa = 0.508; p = 0.3370
  binding 0.9 eV: kappa = 3.675; p = 0.7861
  10 meV Fermi shift, two electrons: factor 1.219
  donor concentration / N_c = 0.057; N_c = 2.18e+20 cm^-3
  Poisson boxes, mean 2: P(exactly 2) = 0.2707; paired fraction = 0.5159
  rough diffusivity inputs: D0 = 0.07 cm^2/s, energy = 3.4 eV
every check passed
```
